\section*{Hahn-Echo Modulation of a SiC Divacancy by One Silicon-29 Nucleus}

\section{Which hyperfine components to keep}

A calculation of the spin echo of a divacancy in SiC needs a list of nuclear spins and, for each one, some part of its hyperfine tensor. It is tempting to keep the single component $A_{zz}$ along the applied field, since in the limit of high field it sets the splitting of the electron resonance line (a limit that the worked nucleus below reaches only at fields of hundreds of mT: its splitting is 23~kHz at 20~mT, 17~kHz at 45~mT and 11.7~kHz at 350~mT, against $|A_{zz}|=11$~kHz). For the echo that choice removes the modulation altogether. The modulation comes from the components $A_{zx}$ and $A_{zy}$, which tilt the field seen by the nucleus. When they vanish, the hyperfine field is parallel to the applied field and, for one nucleus in the secular model with the field along the defect axis, the echo is complete at every delay.

These notes derive this result for one silicon-29 nucleus, follow its limits, and estimate what the one-nucleus model leaves out.

\section{Model and conventions}

The neutral divacancy has electron spin $S=1$, and silicon-29 has $I=1/2$. We take a divacancy whose axis is the crystal $c$ axis, call this axis $z$, and apply the field $B$ along it. All Hamiltonians are divided by $h$, so their coefficients are frequencies. The electron part is
\begin{equation}
H_e=D S_z^2+f_eS_z ,\qquad f_e=g_e\mu_BB/h ,
\end{equation}
with $g_e>0$. The levels $m=0,-1,+1$ have energies $0$, $D-f_e$ and $D+f_e$. The qubit is the pair $m=0,-1$, and we assume $f_e<D$.

The nuclear Zeeman term is $-g_n\mu_NBI_z/h$. For silicon-29, $g_n$ is negative, about $-1.1$ (the numerical input used below is $-1.1106$), so the term equals $+f_0I_z$ with
\begin{equation}
f_0=|g_n|\mu_NB/h>0 .
\end{equation}

The hyperfine coupling is $\sum_{ij}S_iA_{ij}I_j$. Its terms with $S_x$ and $S_y$ connect electron levels separated by $D-f_e$ or $D+f_e$. If the couplings are much smaller than these gaps, such terms mix the levels weakly. In second order they also shift and tilt the nuclear field by amounts of order $A^2/(D-f_e)$, which must be small compared with $f_0$. For an isotropic coupling $A$ the nuclear frequency in $m=0$ rises by $(A^2/2)[1/(D-f_e)-1/(D+f_e)]$; for $A=10$~MHz, $D=1305$~MHz and 20~mT this is 40~kHz, against $f_0=169$~kHz, so such a nucleus fails the second condition. The shift also accumulates as a phase, so $A^2\tau/(D-f_e)$ must be small too: for a point dipole at 0.3~nm and $50^\circ$ from $c$, whose largest principal coupling, 1.16~MHz, gives $A^2/(D-f_e)$ of about 1\% of $f_0$ and whose two nuclear frequencies shift by only 0.06\% and 0.15\% of $f_0$, dropping them changes the echo by up to 0.02 for delays to 20~$\mu$s and 0.3 for delays to 200~$\mu$s. We assume all three conditions and drop these terms. This is the secular approximation. What remains is $S_z$ times the hyperfine vector $(A_{zx},A_{zy},A_{zz})$ acting on the nucleus. We choose the $x$ axis along the transverse part of this vector and write
\begin{equation}
a=A_{zz},\qquad b=\sqrt{A_{zx}^2+A_{zy}^2}\ge 0 .
\end{equation}
The model is then
\begin{equation}
H=DS_z^2+f_eS_z+f_0I_z+S_z(aI_z+bI_x).
\label{eq:H}
\end{equation}

Since $S_z$ is conserved, each electron level has its own nuclear Hamiltonian $\mathbf h\cdot\mathbf I$. Setting $m=0$ and $m=-1$ gives
\begin{equation}
\mathbf h_0=(0,0,f_0),\qquad \mathbf h_1=(-b,0,f_0-a).
\label{eq:h}
\end{equation}
Their lengths are the two precession frequencies, $f_0$ and
\begin{equation}
f_1=\sqrt{(f_0-a)^2+b^2}.
\label{eq:f1}
\end{equation}
For a qubit made from $m=0$ and $m=+1$, replace $a$ by $-a$ here; the sign of $b$ does not matter.

\section{The echo as a comparison of two nuclear histories}

The first $\pi/2$ pulse prepares $(|0\rangle+|{-1}\rangle)/\sqrt2$. A delay $\tau$, a $\pi$ pulse that exchanges the two levels, and a second delay $\tau$ follow. The pulses are taken as instantaneous, and their constant phases are absorbed into the normalization $V(0)=1$. Let
\begin{equation}
U_j=\exp(-2\pi i\tau\,\mathbf h_j\cdot\mathbf I),\qquad j=0,1 .
\end{equation}

The branch that starts in $m=0$ evolves first with $U_0$ and then with $U_1$, so its nuclear operator is $U_1U_0$. The branch that starts in $m=-1$ acquires $U_0U_1$. Each branch spends one delay in each electron level, so both carry the same electron phase $e^{-2\pi i(D-f_e)\tau}$, which cancels from the coherence. For a nuclear density matrix $\rho_n$ the normalized coherence is
\begin{align}
V(\tau)&=\mathrm{Tr}\left[U_0U_1\rho_n(U_1U_0)^\dagger\right]\nonumber\\
&=\mathrm{Tr}\left[\rho_n(U_1U_0)^\dagger U_0U_1\right].
\label{eq:trace}
\end{align}
The second line uses the cyclic property of the trace. The echo therefore measures how far the two orders of the same two rotations differ. If the rotations commute, nothing is lost.

\section{Evaluating the trace}

Put $\mathbf I=\boldsymbol\sigma/2$, $\mathbf n_j=\mathbf h_j/f_j$ and $\alpha_j=\pi f_j\tau$. Then
\begin{equation}
U_j=c_j-is_j\,\mathbf n_j\cdot\boldsymbol\sigma,\qquad c_j=\cos\alpha_j,\quad s_j=\sin\alpha_j .
\end{equation}
Products of Pauli matrices follow
\begin{equation}
(\mathbf p\cdot\boldsymbol\sigma)(\mathbf q\cdot\boldsymbol\sigma)=\mathbf p\cdot\mathbf q+i(\mathbf p\times\mathbf q)\cdot\boldsymbol\sigma .
\label{eq:pauli}
\end{equation}
Multiplying out the first product gives
\begin{align}
U_0U_1={}&c_0c_1-i(s_0c_1\mathbf n_0+c_0s_1\mathbf n_1)\cdot\boldsymbol\sigma\nonumber\\
&-s_0s_1\left[\mathbf n_0\cdot\mathbf n_1+i(\mathbf n_0\times\mathbf n_1)\cdot\boldsymbol\sigma\right].
\end{align}
Collect the terms by defining
\begin{align}
g&=c_0c_1-s_0s_1\,\mathbf n_0\cdot\mathbf n_1,\\
\mathbf w&=s_0c_1\mathbf n_0+c_0s_1\mathbf n_1,\\
\mathbf x&=s_0s_1\,\mathbf n_0\times\mathbf n_1 .
\end{align}
Exchanging the labels 0 and 1 leaves $g$ and $\mathbf w$ unchanged and reverses $\mathbf x$. Hence
\begin{align}
U_0U_1&=g-i(\mathbf w+\mathbf x)\cdot\boldsymbol\sigma,\\
U_1U_0&=g-i(\mathbf w-\mathbf x)\cdot\boldsymbol\sigma .
\end{align}

The operator in \eqref{eq:trace} is
\begin{align}
(U_1U_0)^\dagger U_0U_1
={}&[g+i(\mathbf w-\mathbf x)\cdot\boldsymbol\sigma]
[g-i(\mathbf w+\mathbf x)\cdot\boldsymbol\sigma]\nonumber\\
={}&g^2-2ig\,\mathbf x\cdot\boldsymbol\sigma
+(\mathbf w-\mathbf x)\cdot(\mathbf w+\mathbf x)\nonumber\\
&+i[(\mathbf w-\mathbf x)\times(\mathbf w+\mathbf x)]\cdot\boldsymbol\sigma .
\end{align}
The scalar product is $w^2-x^2$. The vector product is $\mathbf w\times\mathbf x-\mathbf x\times\mathbf w=2\,\mathbf w\times\mathbf x$. Therefore
\begin{equation}
(U_1U_0)^\dagger U_0U_1=g^2+w^2-x^2+2i(\mathbf w\times\mathbf x-g\mathbf x)\cdot\boldsymbol\sigma .
\label{eq:product}
\end{equation}
Unitarity of $U_0U_1$ requires $g^2+|\mathbf w+\mathbf x|^2=1$. Since $\mathbf w$ lies in the plane of $\mathbf n_0$ and $\mathbf n_1$ and $\mathbf x$ is normal to it, $\mathbf w\cdot\mathbf x=0$ and $g^2+w^2+x^2=1$. The scalar part of \eqref{eq:product} is thus $1-2x^2$.

For an unpolarized nucleus, $\rho_n=1/2$, the trace of $\boldsymbol\sigma$ vanishes and $V=1-2x^2$. From \eqref{eq:h}, $\mathbf h_0\times\mathbf h_1=(0,-f_0b,0)$, so $|\mathbf n_0\times\mathbf n_1|=b/f_1$. The result is
\begin{equation}
V(\tau)=1-2K\sin^2(\pi f_0\tau)\sin^2(\pi f_1\tau),\qquad K=\frac{b^2}{f_1^2}.
\label{eq:V}
\end{equation}
Here $K=\sin^2\beta$, where $\beta$ is the angle between the two precession axes. At $f_1=0$ the ratio $\sin(\pi f_1\tau)/f_1$ is replaced by its limit $\pi\tau$.

A polarized nucleus has $\rho_n=(1+\mathbf P\cdot\boldsymbol\sigma)/2$. Since $\mathrm{Tr}(\sigma_i\sigma_j)=2\delta_{ij}$, equation \eqref{eq:product} adds $2i\,\mathbf P\cdot(\mathbf w\times\mathbf x-g\mathbf x)$ to $V$. This is imaginary: polarization appears in the other quadrature and leaves \eqref{eq:V} as the real part.

A density-matrix simulation of all six electron-nuclear levels, with explicit pulses, tested \eqref{eq:V} for eight random secular cases. With $f_0$ between 0.05 and 0.3~MHz, hyperfine components between $-0.3$ and $0.3$~MHz, and delays up to 20~$\mu$s, the largest difference in $V$ was $3.0\times10^{-11}$.

\section{Parallel fields}

If the hyperfine vector is parallel or antiparallel to the applied field, $b=0$. Both nuclear Hamiltonians are then multiples of $I_z$, so $U_0U_1=U_1U_0$ and
\begin{equation}
V(\tau)=1\qquad\text{for every }\tau .
\end{equation}
The nucleus still precesses at different rates, $f_0$ and $|f_0-a|$, in the two electron levels. Each branch spends the same time at each rate, so the phases agree at the end. The $\pi$ pulse refocuses a difference in rate; it does not in general refocus a difference in axis. The special case $a=f_0$ is included, for then $U_1=1$.

Conversely, let $b\ne0$ and $f_0\ne0$. Then $f_1>0$, and there are delays at which neither sine in \eqref{eq:V} vanishes, so $V<1$ there. Within the secular model at nonzero field, parallel alignment is therefore both sufficient and necessary for the modulation to be absent at all delays.

The model also gives $V=1$ when $f_0=0$, because $U_0=1$ commutes with everything. This should not be read as a prediction for a divacancy in zero field: there the levels $m=\pm1$ are degenerate in $H_e$, and the chosen qubit is no longer isolated.

\section{Spectrum and limits}

Use $\sin^2 y=(1-\cos2y)/2$ for both factors, with $C_j=\cos(2\pi f_j\tau)$:
\begin{align}
V&=1-\frac K2(1-C_0)(1-C_1)\nonumber\\
&=1-\frac K2+\frac K2(C_0+C_1)-\frac K2C_0C_1 .
\end{align}
Since $C_0C_1$ is half the sum of the cosines at $f_0+f_1$ and $f_0-f_1$, the last term supplies two lines of coefficient $-K/4$. As a function of the single delay $\tau$, the echo thus contains the frequencies $f_0$, $f_1$, $f_0+f_1$ and $|f_0-f_1|$.

\textbf{Short delay.} For $f_0\tau\ll1$ and $f_1\tau\ll1$, replace each sine by its argument:
\begin{equation}
1-V\simeq2\frac{b^2}{f_1^2}(\pi f_0\tau)^2(\pi f_1\tau)^2
=2\pi^4f_0^2b^2\tau^4 .
\label{eq:short}
\end{equation}
The component $a$ has dropped out. The onset depends on the product of the applied field and the transverse hyperfine field.

\textbf{High field.} If $f_0\gg|a|,b$, then $K\simeq b^2/f_0^2$. At fixed hyperfine coupling the largest loss falls as $1/B^2$, because the applied field dominates both precession axes. The electron gap must stay large for this to hold. With $D=1305$~MHz the assumption $f_e<D$ limits $B$ to 46.6~mT, and in this range a near nucleus only approaches this law: for the worked example below the local exponent is $-1.65$ at 20~mT and $-1.87$ at 40~mT. Above the level crossing the gap $|D-f_e|$ opens again and \eqref{eq:V} still holds for the pair $m=0,-1$; there the exponent is $-1.96$ at 100~mT and $-1.99$ at 350~mT.

\textbf{Cancelled longitudinal field.} If $a=f_0$ and $b\ne0$, then $f_1=b$ and $K=1$. The precession axes are perpendicular, and $V$ falls to $-1$ if both squared sines equal one. This need not happen: for $b=2f_0$ the lowest value is $-0.185$. Thus $a=f_0$ gives the strongest modulation amplitude when $b\ne0$, and none when $b=0$.

\section{Where the transverse component comes from}

For a distant nucleus, treat the electron spin as a point dipole. The moments are $\boldsymbol\mu_e=-g_e\mu_B\mathbf S$ and $\boldsymbol\mu_n=g_n\mu_N\mathbf I$, and their energy is
\begin{equation}
W=\frac{\mu_0}{4\pi r^3}\left[\boldsymbol\mu_e\cdot\boldsymbol\mu_n-3(\boldsymbol\mu_e\cdot\hat{\mathbf r})(\boldsymbol\mu_n\cdot\hat{\mathbf r})\right].
\end{equation}
The product of moments carries the factor $-g_eg_n$, which is positive here. Dividing by $h$ gives
\begin{equation}
A_{ij}=C(\delta_{ij}-3\hat r_i\hat r_j),\qquad
C=\frac{\mu_0g_e|g_n|\mu_B\mu_N}{4\pi hr^3}.
\end{equation}
If $\hat{\mathbf r}$ makes an angle $\theta$ with $c$,
\begin{equation}
a=C(1-3\cos^2\theta),\qquad b=3C|\sin\theta\cos\theta| .
\label{eq:dip}
\end{equation}
The transverse part vanishes for a nucleus on the $c$ axis through the spin or in the equatorial plane. An isotropic contact coupling adds equally to $A_{xx}$, $A_{yy}$ and $A_{zz}$. It changes $a$ but not $b$, so by itself it produces no secular modulation.

\section{Worked example}

Take a divacancy of $kk$ type in 4H-SiC, with the model input $D=1305$~MHz (the measured splitting is about 1.3~GHz), at 20~mT and 5~K. Place the nucleus at $r=0.7$~nm and $\theta=50^\circ$; these are round values, not a particular lattice site. The electron gaps are 744.5 and 1865.5~MHz, and $C=45.83$~kHz. Equation \eqref{eq:dip} gives $a=-10.98$~kHz and $b=67.70$~kHz. With $f_0=169.31$~kHz,
\begin{align}
f_1&=\sqrt{(169.31+10.98)^2+67.70^2}=192.58\ \text{kHz},\\
K&=(67.70/192.58)^2=0.1236 .
\end{align}
At $\tau=3.0~\mu$s the squared sines are 0.9994 and 0.9415, so
\begin{equation}
V=1-0.2472\times0.9994\times0.9415=0.767 .
\end{equation}

The deepest echo for delays up to 20~$\mu$s is 0.758, at 2.75~$\mu$s. This lies between the first maxima of the two squared sines, at $1/(2f_1)=2.60~\mu$s and $1/(2f_0)=2.95~\mu$s. The echo first returns to one at $1/f_1=5.19~\mu$s. The time 5.906~$\mu$s is $1/f_0$: it is the second return for this nucleus, but the first one shared by all silicon-29 nuclei for which the secular model holds. For couplings near 10~MHz the $m=0$ frequency is shifted and the return moves away from $1/f_0$.

At fixed distance and field, the angle changes the largest possible loss $2K$ as follows.
\begin{center}
\begin{tabular}{rrrr}
$\theta$ & $a$ (kHz) & $b$ (kHz) & $2K$\\
$0^\circ$ & $-91.66$ & 0.00 & 0.000\\
$30^\circ$ & $-57.29$ & 59.54 & 0.129\\
$50^\circ$ & $-10.98$ & 67.70 & 0.247\\
$70^\circ$ & 29.75 & 44.19 & 0.182\\
$90^\circ$ & 45.83 & 0.00 & 0.000
\end{tabular}
\end{center}
The loss is larger at $70^\circ$ than at $30^\circ$ although $b$ is smaller. The reason is the longitudinal field $f_0-a$, which is 139.6~kHz at $70^\circ$ and 226.6~kHz at $30^\circ$.

\section{How good is the zero?}

The terms dropped from \eqref{eq:H} allow the electron and nucleus to flip together. For an isotropic coupling $A$ they are $(A/2)(S_+I_-+S_-I_+)$, with matrix element $A/\sqrt2$ between $m=0$ and $m=-1$. The squared mixing amplitude is about $[A/(\sqrt2(D-f_e))]^2$. For $A=10$~MHz this is $9.0\times10^{-5}$. The complete Hamiltonian then gives a largest sampled $|1-V|$ of $7.8\times10^{-4}$, where the secular model gives zero. For the dipolar nucleus at 0.7~nm the corresponding residue is $1.6\times10^{-8}$ on the axis and a few times $10^{-8}$ in the equatorial plane. These residues belong to pulses that act suddenly on the bare electron states, faster than $1/(D-f_e)$. For idealized pulses that drive only the resonant transitions between the mixed levels, the residue is $10^{-8}$ to $10^{-7}$ for $A=10$~MHz, depending on how the pulse angle is calibrated, and at rounding level for the two dipolar cases.

A tilted applied field also spoils the alignment. Let its transverse part produce $f_\perp S_x$ in the electron Hamiltonian. First-order mixing gives the electron levels transverse spins
\begin{align}
\langle S_x\rangle_0&=-f_\perp\left(\frac1{D-f_e}+\frac1{D+f_e}\right),\\
\langle S_x\rangle_{-1}&=\frac{f_\perp}{D-f_e}.
\end{align}
For a tilt of $2^\circ$, $f_\perp=560.5\sin2^\circ=19.6$~MHz, and these are $-0.0368$ and $0.0263$. A nucleus on the axis has $A_{xx}=C$. Adding $C\langle S_x\rangle$ to the transverse Zeeman frequency of 5.91~kHz gives transverse fields of 4.22 and 7.11~kHz. The longitudinal fields are 169.2 and 260.9~kHz, so the precession axes tilt by 0.0250 and 0.0273~rad. Their difference, 0.0023~rad, gives a largest loss of $2(0.0023)^2\simeq1\times10^{-5}$. The complete Hamiltonian gives $9.4\times10^{-6}$ for delays up to 20~$\mu$s and $1.05\times10^{-5}$ for delays up to 200~$\mu$s. The loss is this small because the two tilts nearly cancel for these parameters; a difference as large as either tilt would give about $10^{-3}$, and an equatorial nucleus at the same distance does lose between $1.4\times10^{-3}$ (in the plane of the tilt) and $2.1\times10^{-3}$ (perpendicular to it) for delays up to 200~$\mu$s. A strongly coupled nucleus is far more sensitive. For the isotropic $A=10$~MHz, $A\langle S_x\rangle_0=-0.37$~MHz at $2^\circ$ exceeds $f_0$, and the complete Hamiltonian gives a largest loss of 0.06 at $0.2^\circ$, 0.3 at $0.5^\circ$ and about 1.5 at $2^\circ$.

\section{Beside a real divacancy}

At 5~K and 20~mT the thermal polarization of the nucleus is about $8\times10^{-7}$, so $\rho_n=1/2$ is an accurate starting state in thermal equilibrium; polarization produced by optical pumping is not considered here. For a rough comparison of times, take a coherence time of 1~ms. The total time at the trough is 0.0055 of that, so slow decoherence matters little there. A $\pi$ pulse of 50~ns lets the nucleus precess by 0.061~rad, a small correction to the assumption of instantaneous pulses for this nucleus, whose couplings also lie far below the Rabi frequency of 10~MHz. For a nucleus coupled at about 10~MHz such a pulse cannot be treated as instantaneous. Sharing the electron spin equally among three carbon sites, on a ring of radius about 0.18~nm centred on the model dipole, changes $2K$ from 0.247 to between 0.223 and 0.234, depending on the orientation of the ring. Any contact coupling at the site is left out; it shifts $a$, and $+30$, $-30$ or $+100$~kHz would move the deepest echo from 0.758 to 0.66, 0.83 or 0.18. An assumption that fails badly in a natural crystal is that of a single nucleus. On average about nine other silicon-29 nuclei lie between 0.3 and 1~nm. If nuclei do not interact with one another, the echo of the secular model is a product of factors like \eqref{eq:V}. The dropped terms couple two nuclei through the electron at order $A_1A_2/(D-f_e)$, and this breaks the product for strong, unequal couplings (two exactly equal isotropic couplings of 10~MHz leave the echo near 0.998, but within 20~$\mu$s couplings of 10 and 9.9~MHz already bring it to 0.66, 10 and 9.5~MHz to 0.08, and 10 and $-10$~MHz to zero): with the field along $c$ and delays up to 20~$\mu$s, two isotropic nuclei of 13 and 10~MHz bring the echo down to 0.03, and two of 3 and 2~MHz to 0.59, while the product of their separate echoes stays at or above 0.998. Averaged over random placements beyond 0.3~nm, the other nuclei multiply the trough value by roughly 0.1: about 0.2 from silicon-29 and 0.7 from carbon-13. This estimate uses point dipoles in a continuum. It leaves out nuclei closer than 0.3~nm and depends on how the near shells are treated, so it gives only the order of magnitude of the factor. An individual divacancy can differ greatly from this average. The value 0.758 is therefore one factor of the signal, not a forecast of the measured echo. In a many-nucleus calculation, each factor still needs both $a$ and $b$, and a nucleus may be left out of the modulation when its own $2K$ is negligible and the combined loss from all such nuclei is negligible too. This rule presumes a field along $c$ and the secular model; for delays up to 20~$\mu$s, nuclei coupled at a few MHz or more need their full tensor and must be treated together rather than as separate factors. The threshold falls as the delay grows: two isotropic nuclei of 1 and 0.7~MHz keep the echo above 0.99 up to 20~$\mu$s but bring it down to 0.47 within 200~$\mu$s. If the field may be tilted, weaker couplings matter too: at $2^\circ$ an isotropic nucleus, with secular $2K=0$, loses up to 0.02, 0.04 and 0.23 for $A=0.1$, 1 and 2~MHz, and 0.004, 0.14 and 0.38 for the opposite sign (delays up to 20~$\mu$s; the values change little up to 200~$\mu$s). The loss is not monotonic in $A$: near $a=f_0$ the longitudinal field in $m=-1$ cancels, and for $A=0.17$~MHz the loss reaches 0.6 within 20~$\mu$s and nearly 2 within 200~$\mu$s. Finally, the rule concerns the modulation, not the slow decay. Nuclei with $K=0$ still flip in pairs through their direct dipolar coupling, and a difference in their values of $a$ then lowers the echo: two equatorial silicon-29 nuclei at 0.7 and 1.0~nm on one line through the spin, 0.31~nm apart, bring it to 0.998 for delays up to 200~$\mu$s and to 0.94 for delays up to 1~ms.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Zero-field splitting D (rough, kk): 1305 MHz
Applied field along c: 20 mT
Nucleus distance: 0.7 nm; angle from c: 50 deg
Nuclear g factor of Si-29: -1.1106
Electron Zeeman frequency fe: 560.5 MHz
Electron gap D-fe: 744.5 MHz; D+fe: 1865.5 MHz
Dipole strength C: 45.83 kHz
Hyperfine part along B, a: -10.98 kHz
Hyperfine part across B, b: 67.70 kHz
Nuclear frequency f0 (m=0): 169.31 kHz
Nuclear frequency f1 (m=-1): 192.58 kHz
Sum f0+f1: 361.90 kHz; difference: 23.27 kHz
K=(b/f1)^2: 0.1236; largest possible loss 2K: 0.2472
Worked delay tau: 3.0 us
  sin^2(pi f0 tau): 0.9994
  sin^2(pi f1 tau): 0.9415
  echo, formula: 0.76742; simulation: 0.76742
Deepest echo for tau up to 20 us: 0.7578 at tau = 2.752 us
Revival shared by secular Si-29 nuclei at tau=1/f0: 5.906 us
Fitted coefficients (const, f0, f1, sum, difference):
  0.93821, 0.06179, 0.06179, -0.03090, -0.03090
Short delay 0.1 us: loss 2.554e-06, quartic law 2.560e-06
Angle  0 deg: a  -91.66 kHz, b   0.00 kHz, 2K 0.0000
Angle 10 deg: a  -87.52 kHz, b  23.51 kHz, 2K 0.0166
Angle 30 deg: a  -57.29 kHz, b  59.54 kHz, 2K 0.1291
Angle 50 deg: a  -10.98 kHz, b  67.70 kHz, 2K 0.2472
Angle 70 deg: a   29.75 kHz, b  44.19 kHz, 2K 0.1822
Angle 90 deg: a   45.83 kHz, b   0.00 kHz, 2K 0.0000
Largest formula error, 8 random secular cases: 3.0e-11
Largest |V-1| in the secular zero cases: 6.7e-16
Nonsecular change of example echo, at most: 6.2e-06
Full-model residue, nucleus on axis: 1.6e-08
Full-model residue, equatorial nucleus: 3.6e-08
Contact coupling 10 MHz: residue 7.8e-04
  squared mixing amplitude: 9.0e-05
Field tilt 2 deg, on-axis nucleus: loss up to 9.4e-06
Spread spin density: a -22.57 kHz, b 69.81 kHz, 2K 0.2338
Pi pulse 50 ns: nuclear phase 0.061 rad
Thermal nuclear polarization at 5 K: 8.1e-07
Trough time 2tau over rough T2 of 1 ms: 0.0055
Mean number of other Si-29 from 0.3 to 1 nm: 9.3
Mean factor of other nuclei at trough: Si-29 0.185, C-13 0.717
  product of the two: 0.133
\end{verbatim}
